\section*{Steady Passive-Film Thickness and Potential in the Point-Defect Model}

\section{What makes the film thicker or thinner}

Q: A passive film on a metal held at constant potential is said to settle at a thickness that varies linearly with the potential. I doubt that a film crossed by several ionic currents can be described so simply. What is the film, to begin with?

A: A uniform barrier oxide $\mathrm{MO}_{\chi/2}$ of thickness $L$, where $\chi$ is the cation charge in the oxide. Cations enter the solution with charge $\delta\ge\chi$. The point-defect model has seven interface reactions. Let m be a metal atom, $\mathrm{V_M}$ a cation vacancy of effective charge $-\chi$, $\mathrm{V_O}$ an oxygen vacancy of charge $+2$, and $\mathrm{M_i}$ an interstitial cation of charge $+\chi$. At the metal/film interface,
\begin{align}
\text{R1:}\quad & \mathrm{m+V_M\to M_M}+\chi e^-,\\
\text{R2:}\quad & \mathrm{m\to M_i}+\chi e^-,\\
\text{R3:}\quad & \mathrm{m\to M_M}+\tfrac{\chi}{2}\mathrm{V_O}+\chi e^- .
\end{align}
At the film/solution interface,
\begin{align}
\text{R4:}\quad & \mathrm{M_M\to M^{\delta+}+V_M}+(\delta-\chi)e^-,\\
\text{R5:}\quad & \mathrm{M_i\to M^{\delta+}}+(\delta-\chi)e^-,\\
\text{R6:}\quad & \mathrm{V_O+H_2O\to O_O+2H^+},\\
\text{R7:}\quad & \mathrm{MO}_{\chi/2}+\chi \mathrm{H^+}\to \mathrm{M^{\delta+}}+\tfrac{\chi}{2}\mathrm{H_2O}+(\delta-\chi)e^- .
\end{align}
Vacancies left in the metal are assumed to be absorbed there.

Q: Then all seven rates should enter the equation for $L$.

A: Thickness measures the number of lattice sites, occupied or vacant. R1 fills an existing cation site and R4 empties one. R2 and R5 concern interstitials, and R6 fills an existing oxygen site. None of these changes the site count. R3 creates one cation site with its $\chi/2$ oxygen sites, and R7 removes the same set. With $r_j$ the rate of reaction $j$ per unit area and $\Omega$ the oxide volume per mole of cation sites,
\begin{equation}
\frac{dL}{dt}=\Omega\,(r_3-r_7). \label{balance}
\end{equation}
The steady condition is therefore $r_3=r_7$: generation at the inner interface equals dissolution at the outer one.

\section{Where the potential goes}

Q: Both rates depend on potential, but neither interface feels all of it.

A: The applied potential $V$, on the hydrogen scale, is split into three drops, each counted from the metal towards the solution:
\begin{equation}
V=\phi_{\rm mf}+\varepsilon L+\phi_{\rm fs}. \label{split}
\end{equation}
A constant from the reference electrode is absorbed in the rate constant of R3. The model assumes a linear outer drop,
\begin{equation}
\phi_{\rm fs}=\alpha V+\beta\,\mathrm{pH}+\phi_0, \label{outer}
\end{equation}
and a field $\varepsilon$ that depends neither on $V$ nor on $L$. Substituting (\ref{outer}) in (\ref{split}) gives
\begin{equation}
\phi_{\rm mf}=(1-\alpha)V-\beta\,\mathrm{pH}-\phi_0-\varepsilon L. \label{inner}
\end{equation}
A thicker film leaves less potential at the inner interface. This feedback slows growth.

Q: The constant field is a large assumption.

A: It is a postulate, and the balance does not prove it. The model's argument for it is that electron tunnelling supplies charge that buffers the field. Band-to-band tunnelling needs a film drop comparable to the band gap. The NiO example below carries less than 0.5 V against a gap of roughly 3.5 to 4 eV, so the argument in that form does not cover it. I shall use the postulate first and then see what happens when it is relaxed.

\section{The rate balance}

Q: Which charges belong in the exponents?

A: In R3 a charge $\chi$ passes from metal to film, so the electrical work available is $\chi F\phi_{\rm mf}$ per mole. A fraction $\alpha_3$ of it lowers the activation energy. In R7, $\chi$ protons enter the film surface while one $\mathrm{M}^{\delta+}$ leaves, so the net charge passing to the solution is $\delta-\chi$. The model lets a fraction $\alpha_7$ of the corresponding work act on the rate. With $\gamma=F/RT$, proton activity $10^{-\mathrm{pH}}$ and reaction order $n$,
\begin{align}
r_3&=k_3\exp(\alpha_3\chi\gamma\phi_{\rm mf}), \label{r3}\\
r_7&=k_7\,10^{-n\,\mathrm{pH}}\exp[\alpha_7(\delta-\chi)\gamma\phi_{\rm fs}]. \label{r7}
\end{align}
Reverse reactions are neglected.

Q: Now show me the thickness without skipping the algebra.

A: Set $r_3=r_7$ and take logarithms:
\begin{equation}
\ln k_3+\alpha_3\chi\gamma\phi_{\rm mf}
=\ln k_7-n\ln(10)\,\mathrm{pH}+\alpha_7(\delta-\chi)\gamma\phi_{\rm fs}.
\end{equation}
Divide by $\alpha_3\chi\gamma$ and define $q=\alpha_7(\delta-\chi)/(\alpha_3\chi)$:
\begin{equation}
\phi_{\rm mf}=q\phi_{\rm fs}-\frac{n\ln(10)\,\mathrm{pH}+\ln(k_3/k_7)}{\alpha_3\chi\gamma}.
\end{equation}
Equation (\ref{split}) gives $\varepsilon L=V-\phi_{\rm fs}-\phi_{\rm mf}$, hence
\begin{equation}
\varepsilon L_{\rm ss}=V-(1+q)\phi_{\rm fs}+\frac{n\ln(10)\,\mathrm{pH}+\ln(k_3/k_7)}{\alpha_3\chi\gamma}.
\end{equation}
Inserting (\ref{outer}) and collecting the terms in $V$ and pH,
\begin{align}
L_{\rm ss}=\frac1\varepsilon\Big\{&\big[1-\alpha-\alpha q\big]V
+\Big[\frac{n\ln 10}{\alpha_3\chi\gamma}-\beta(1+q)\Big]\mathrm{pH}\nonumber\\
&+\frac{\ln(k_3/k_7)}{\alpha_3\chi\gamma}-\phi_0(1+q)\Big\}. \label{result}
\end{align}
At fixed pH and temperature this is a straight line in $V$. It describes a film only where $L_{\rm ss}>0$.

Q: Exponential rates have produced a linear law. Where did the exponentials go?

A: Equating them equates their exponents, apart from constants, and each exponent is linear in $V$ and $L$. The case $\delta=\chi$ shows the physics. Then $q=0$ and $r_7$ does not depend on $V$. The generation rate must return to the same value after any potential step, so $\phi_{\rm mf}$ must return too. Of a step $\Delta V$, the outer interface takes $\alpha\Delta V$, and the remainder must finally lie across additional film:
\begin{equation}
\varepsilon\,\Delta L_{\rm ss}=(1-\alpha)\Delta V,
\qquad \frac{dL_{\rm ss}}{dV}=\frac{1-\alpha}{\varepsilon}. \label{simple}
\end{equation}
If $\alpha\to0$ the film takes the whole step and the slope is $1/\varepsilon$. If $\alpha\to1$ the outer interface takes it and the thickness ceases to depend on $V$.

Q: And if the cation is oxidised further as it dissolves?

A: Then $q>0$, and potential speeds up dissolution as well. The slope in (\ref{result}) is negative when $\alpha q>1-\alpha$: the film thins as $V$ rises. This holds if R7 has one fixed $\delta$. If two dissolution channels with different $\delta$ run together, $r_7$ is a sum of exponentials, its logarithm is not linear in $V$, and the line bends where the channels exchange dominance.

\section{Is the steady state reached?}

Q: A balance point might be unstable.

A: At fixed $V$ and pH, $r_7$ is independent of $L$, while (\ref{inner}) and (\ref{r3}) give $r_3\propto e^{-bL}$ with $b=\alpha_3\chi\gamma\varepsilon$. Since $r_3=r_7$ at $L_{\rm ss}$,
\begin{equation}
\frac{dL}{dt}=\Omega r_7\left[e^{-b(L-L_{\rm ss})}-1\right]. \label{ode}
\end{equation}
A film that is too thin grows and one that is too thick shrinks, so the state is stable. Put $u=e^{b(L-L_{\rm ss})}$. Then
\begin{equation}
\frac{du}{dt}=bu\frac{dL}{dt}=b\Omega r_7\,u\left(\frac1u-1\right)=\frac{1-u}{\tau},
\qquad \tau=\frac1{b\Omega r_7}.
\end{equation}
This linear equation has the solution $u=1+(u_0-1)e^{-t/\tau}$. For initial thickness $L_0$,
\begin{equation}
L(t)=L_{\rm ss}+\frac1b\ln\left\{1+\left[e^{b(L_0-L_{\rm ss})}-1\right]e^{-t/\tau}\right\}. \label{time}
\end{equation}

Q: Is dissolution really needed? The falling inner drop already slows growth.

A: With reverse reactions neglected, as here, it slows growth but does not end it. With $r_7=0$, write $\Omega r_3=Ae^{-bL}$, where $A$ is constant at fixed $V$ and pH. Then $d(e^{bL})/dt=bA$, so
\begin{equation}
L(t)=\frac1b\ln\left(e^{bL_0}+bAt\right),
\end{equation}
which increases without limit, though only logarithmically. In this irreversible model, dissolution supplies the finite steady thickness.

\section{Numbers for a nickel-like film}

Q: Put in values.

A: Take the inner NiO layer on passive nickel in a mildly alkaline buffer: $T=298.15$ K, pH 8.5, $\chi=\delta=2$. The kinetic values are round choices, not fits: $\alpha=0.6$, $\beta=-0.01$ V per pH unit, $\phi_0=-0.1$ V, $\alpha_3=0.2$, $n=0.5$, $k_3=0.1$ and $k_7=1000$ pmol/(cm$^2$\,s), and $\varepsilon=2.5$ MV/cm, which is 0.25 V/nm. From (\ref{simple}),
\begin{equation}
\frac{dL_{\rm ss}}{dV}=\frac{1-0.6}{0.25}=1.6\ \text{nm/V}.
\end{equation}
At $V=0.4$ V the outer drop is $0.240-0.085-0.100=0.055$ V. The dissolution rate is $1000\times10^{-4.25}=0.0562$ pmol/(cm$^2$\,s). With $\gamma=38.92$ V$^{-1}$, $\alpha_3\chi\gamma=15.57$ V$^{-1}$, and the balance requires
\begin{equation}
\phi_{\rm mf}=\frac{\ln(0.0562/0.1)}{15.57}=-0.037\ \text{V}.
\end{equation}
The negative sign has no separate meaning, because the zero of this drop is absorbed in $k_3$. The film carries $0.400-0.055+0.037=0.382$ V, so $L_{\rm ss}=0.382/0.25=1.53$ nm. Between 0 and 0.6 V the thickness runs from 0.89 to 1.85 nm.

Q: You used the two-rate balance to get those values. I am still uneasy about the five reactions you discarded.

A: All seven were integrated in time, with thickness read from the number of cation sites. R2 and R4 were given rate constants 0.05 and 0.3 pmol/(cm$^2$\,s), both transfer coefficients 0.1, and defects a residence time of 1 s. Starting from 1 nm, runs at 0, 0.2, 0.4 and 0.6 V gave a slope of 1.600 nm/V. The pH slope at 0.4 V was 0.336 nm per unit, which agrees with (\ref{result}):
\begin{equation}
\frac{1}{0.25}\left(\frac{0.5\ln10}{15.57}+0.01\right)=0.336\ \text{nm}.
\end{equation}
When the constants of R2 and R4 and the residence time were all multiplied by ten, $L$ at 0.4 V stayed at 1.53 nm while the current rose from 0.107 to 0.97 $\mu$A/cm$^2$. This shows what the balance implies when the field is held fixed, not that a real film would keep its thickness. In the second run the cation vacancies reach about $1.8\times10^{20}$ cm$^{-3}$. With $\kappa=12$, the net defect charge, if uncompensated, would change the field across the film by about 7.6 MV/cm, three times the field assumed. If that charge is spread uniformly and the field at the metal side is held fixed, no steady thickness exists at 0.4 V. Even in the first run the same treatment changes the field by 0.07 MV/cm, $L$ at 0.4 V to 1.55 nm and the mean slope from 0 to 0.6 V to 1.73 nm/V.

Q: Why does the current respond if the thickness does not?

A: Count the electrons delivered to the metal:
\begin{equation}
i=F[\chi(r_1+r_2+r_3)+(\delta-\chi)(r_4+r_5+r_7)].
\end{equation}
Constant defect populations require $r_1=r_4$ and $r_5=r_2$, and constant thickness requires $r_3=r_7$. Therefore
\begin{equation}
i=\delta F(r_2+r_4+r_7).
\end{equation}
With the original constants at 0.4 V, $2Fr_7$ is about 0.011 $\mu$A/cm$^2$, one tenth of the total. The rest is cation transport through a film of constant thickness. A measured passive current is thus not, by itself, a measure of film dissolution in this model.

Q: Show me a case where the slope changes sign.

A: Set $\delta=3$ and $\alpha_7=0.3$, with the other thickness parameters fixed. This is a model variation, not a statement about nickel's dissolution product. Then $q=0.3/0.4=0.75$, and the slope is $(0.4-0.45)/0.25=-0.2$ nm/V. The seven-reaction integration follows this line too; at 0.4 V it gives 1.36 nm.

\section{Where the straight line is at risk}

Q: Would an experiment see 1.6 nm/V?

A: Not if it is too short. Taking a rough molar volume of 11.2 cm$^3$/mol for NiO, $\Omega r_7=6.3\times10^{-6}$ nm/s. With $b=3.89$ nm$^{-1}$, $\tau$ is 11.3 h. After a step from 0.2 to 0.4 V, (\ref{time}) takes the film from 1.208 to 1.257 nm in one hour, whereas the final value is 1.528 nm. Only about 15\% of the change has occurred, and the apparent slope is about 0.24 nm/V. This figure belongs to this step: after one hour a step from 0 to 0.6 V gives 0.64 nm/V, and a step down from 0.6 to 0.4 V gives 0.08 nm/V.

Q: And the constant field?

A: Suppose oxygen vacancies leave a uniform net charge density $\rho$, and hold the field at the metal side at $\varepsilon$. With relative permittivity $\kappa$, Poisson's equation gives a field $\varepsilon+sx$ at distance $x$ from the metal, where $s=\rho/(\kappa\epsilon_0)$ and $\epsilon_0$ is the vacuum permittivity. For $\delta=\chi$ the balance still fixes the total film drop, now
\begin{equation}
\varepsilon L+\tfrac12sL^2=(1-\alpha)V+\text{constant}.
\end{equation}
Differentiation gives $dL/dV=(1-\alpha)/(\varepsilon+sL)$, so the line bends downward. For $10^{19}$ cm$^{-3}$ uncompensated vacancies and a rough $\kappa=12$, the thickness at 0.4 V falls from 1.53 to 1.41 nm. The mean slope from 0 to 0.6 V falls from 1.60 to 1.39 nm/V. This density is an assumed value, well above the $2\times10^{17}$ cm$^{-3}$ oxygen vacancies of the seven-reaction run, and such defects lie about 8 nm apart along the film, so a uniform $\rho$ is an area average. The sign of this correction depends on the defect. In the seven-reaction run at 0.4 V cation vacancies outnumber oxygen vacancies, and they are also the usual majority defect in NiO. If they leave a net negative charge, $s$ is negative: with the field at the metal side still held at $\varepsilon$, the film is thicker and the line bends upward, and for a large enough negative charge the equation has no solution. The sign also depends on where the field is held: if it is held at $\varepsilon$ on the solution side, the effects of positive and negative charge are exchanged.

A field that varies with potential also matters. Write the required film drop as $D(V)$, so that $L=D/\varepsilon$ and
\begin{equation}
\frac{dL}{dV}=\frac{1-\alpha}{\varepsilon}-\frac{L}{\varepsilon}\frac{d\varepsilon}{dV}.
\end{equation}
If the field is 10\% higher at 0.6 V than at 0 V, the mean slope becomes 1.32 nm/V. The slope is more sensitive than the thickness, which falls by 9\% at 0.6 V.

Q: How far down in potential may I extend the line?

A: Not to its zero at $-0.555$ V. With a rough Ni/NiO formation potential of 0.11 V at pH 0, the value at pH 8.5 is $-0.393$ V. The line therefore predicts oxide where oxide cannot form from the metal and water. The failure starts earlier. Neglecting concentration-gradient terms, vacancy drift through the film uses up the drop $\varepsilon L$, and the interface reactions have what remains of $V-E_{\rm form}$. At 0.4 V that is $0.793-0.382=0.411$ V; at $-0.285$ V it is zero. Reverse reactions must matter before that point is reached. The point itself is rough: a formation potential of 0.13 V moves it to $-0.25$ V, and a tenfold difference in oxygen-vacancy concentration across the film moves it by 0.05 V.

Q: How does this compare with real passive nickel?

A: A barrier layer of one to two nanometres, a field of a few MV/cm and a passive current near 0.1 $\mu$A/cm$^2$ are in the rough range for nickel in such buffers. The individual rate constants and transfer coefficients are less certain, and the pH slope and $\tau$ inherit that uncertainty. A real film may also carry an outer hydroxide layer, which $L$ does not include. The assumption of a uniform, fixed field is the one I would trust least; the two numerical examples above, positive space charge with the field held at the metal side and a field that rises with potential, lower the slope by about 13\% and 18\%. The sign of the space-charge correction reverses if the charge is negative or if the field is held at the solution side, so its direction for a real film is not fixed by this model. The field is about a quarter of a rough 10 MV/cm breakdown field, so breakdown is not the nearest limit here. The film is, however, only about six formula units thick, so a continuous $L$ is best read as an area average.

Q: Can electrons cross so thin a film?

A: The potential falls from metal to solution, so an electron's energy in the oxide falls towards the metal. For an electron entering from the solution, with a rough 1 eV barrier at the solution side that the film field lowers towards the metal, the semiclassical transmission at 0.4 V is about $8\times10^{-7}$ for the free-electron mass. It is about $5\times10^{-5}$ for half that mass and $2\times10^{-9}$ for twice it, so even its order of magnitude is uncertain. That number is not a current, which also needs available electron states on both sides. If a redox couple in solution provides them, an electronic current adds to $i$, positive if the couple is oxidised and negative if it is reduced. It leaves (\ref{balance}) unchanged as long as it does not alter the field, the interface drops or the surface pH. The numerical output below lists the main values used here.

\section*{Values computed for the example and the checks}
\begin{verbatim}
INPUTS
temperature 298.15 K, pH 8.5, chi = 2, delta = 2
alpha 0.6, beta -0.01 V per pH, phi0 -0.1 V
alpha3 0.2, alpha7 0.3, proton order n 0.5
k3 0.1 pmol/(cm2 s), k7 1000 pmol/(cm2 s)
alpha2 0.1, k2 0.05 pmol/(cm2 s); alpha4 0.1, k4 0.3 pmol/(cm2 s)
defect residence time 1.0 s
field 2.50 MV/cm = 0.250 V/nm
NiO molar volume (rough) 11.2 cm3/mol
STEADY FILM
gamma = F/RT 38.922 1/V
alpha3*chi*gamma 15.569 1/V
potential slope, formula 1.6000 nm/V
potential slope, seven-reaction run 1.6000 nm/V
pH slope, formula 0.3358 nm per pH
pH slope, seven-reaction run 0.3358 nm per pH
constant term of L -1.9664 nm
V = 0.0 V: L formula 0.8879 nm, run 0.8879 nm
V = 0.2 V: L formula 1.2079 nm, run 1.2079 nm
V = 0.4 V: L formula 1.5279 nm, run 1.5279 nm
V = 0.6 V: L formula 1.8479 nm, run 1.8479 nm
potential of zero thickness by the line -0.555 V
at 0.4 V: film/solution drop 0.0550 V
at 0.4 V: drop across film 0.3820 V
at 0.4 V: metal/film drop -0.0370 V
dissolution rate r7 0.05623 pmol/(cm2 s)
steady current at 0.4 V 0.1069 uA/cm2
defect rates and residence x10: L 1.5279 nm, i 0.9715 uA/cm2
delta = 3 model case: slope -0.2000 nm/V, L at 0.4 V 1.3629 nm
APPROACH TO STEADY STATE
b 3.892 1/nm, relaxation time 11.33 h
step 0.2 to 0.4 V: L after 1 h 1.2567 nm, final 1.5279 nm
NEGLECTED EFFECTS
net vacancy density 1e+19 cm^-3, permittivity (rough) 12.0
field rise across film at 0.4 V 0.425 MV/cm
with space charge: L at 0.4 V 1.4083 nm
with space charge: mean slope 0 to 0.6 V 1.3887 nm/V
field 10% higher at 0.6 V: L there 1.6799 nm
field 10% higher at 0.6 V: mean slope 1.3200 nm/V
NiO formation potential (rough): pH 0 0.11 V, pH 8.5 -0.393 V
driving potential left for interfaces at 0.4 V 0.411 V
potential where none is left -0.285 V
electron barrier (rough) 1.0 eV, transmission 7.9e-07
field / breakdown field (rough 10 MV/cm) 0.25
layer thickness 0.265 nm, layers in film at 0.4 V 5.8
\end{verbatim}
